# LS–jj transformation and intermediate coupling for two electrons: verification in Python

```python
# Result under test: <(l1 1/2)j1,(l2 1/2)j2;JM | (l1 l2)L,(1/2 1/2)S;JM>
#   = N sqrt([j1][j2][L][S]) {l1 1/2 j1; l2 1/2 j2; L S J},  [x]=2x+1,
# N=1, except N=sqrt2 for antisymmetrized equivalent electrons with j1!=j2 (L+S even).
# Applied to sp and p^2 with H = Coulomb + zeta*sum(l.s), Rydberg units (e^2=2).
# G=G^1/3, F=F^2/25 (Slater integrals G^1,F^2,F^0). Angular momenta passed to the
# coupling functions are DOUBLED integers; lorb, mj and the M of dets are not doubled. Condon-Shortley phases.
import numpy as np
from functools import lru_cache
from itertools import product
from math import factorial as fac, sqrt, pi
from scipy import constants, integrate
from scipy.special import eval_legendre

def sgn(t): return 1 - 2*((t//2) % 2)          # (-1)^(t/2) for even t
def tri(a, b, c): return abs(a-b) <= c <= a+b and (a+b+c) % 2 == 0
def jmats(t):
    m = np.arange(t, -t-1, -2)/2; jp = np.zeros((t+1, t+1))
    for k in range(1, t+1): jp[k-1, k] = sqrt(t/2*(t/2+1) - m[k]*(m[k]+1))
    return np.diag(m), jp

@lru_cache(None)
def C(a, b, c):   # CG array [m1,m2,M] from the null space of J+ and lowering
    (za, pa), (zb, pb) = jmats(a), jmats(b)
    Z = np.kron(za, np.eye(b+1)) + np.kron(np.eye(a+1), zb)
    P = np.kron(pa, np.eye(b+1)) + np.kron(np.eye(a+1), pb)
    idx = np.where(abs(np.diag(Z) - c/2) < 1e-9)[0]
    v = np.zeros(len(Z)); v[idx] = np.linalg.svd(P[:, idx])[2][-1]
    v *= np.sign(v[idx[0]])
    cols = [v]
    for _ in range(c):
        w = P.T @ cols[-1]; cols.append(w/np.linalg.norm(w))
    return np.array(cols).T.reshape(a+1, b+1, c+1)

def threej(a, b, c, x, y, z):
    if abs(x) > a or abs(y) > b or abs(z) > c or x+y+z: return 0.0
    return sgn(a-b-z)*C(a, b, c)[(a-x)//2, (b-y)//2, (c+z)//2]/sqrt(c+1)

def ninej_3j(a, b, c, d, e, f, g, h, i):
    s = 0.0
    for ma, mb, md, me in product(*[range(-t, t+1, 2) for t in (a, b, d, e)]):
        mc, mf, mg, mh = -ma-mb, -md-me, -ma-md, -mb-me; mi = -mc-mf
        s += (threej(a, b, c, ma, mb, mc)*threej(d, e, f, md, me, mf)*threej(g, h, i, mg, mh, mi)
              * threej(a, d, g, ma, md, mg)*threej(b, e, h, mb, me, mh)*threej(c, f, i, mc, mf, mi))
    return s

def sixj(a, b, c, d, e, f):   # Racah formula
    T = [(a, b, c), (a, e, f), (d, b, f), (d, e, c)]
    if not all(tri(*t) for t in T): return 0.0
    pre = 1.0
    for x, y, z in T:
        pre *= sqrt(fac((x+y-z)//2)*fac((x-y+z)//2)*fac((y+z-x)//2)/fac((x+y+z)//2+1))
    lo = [sum(t)//2 for t in T]; hi = [(a+b+d+e)//2, (b+c+e+f)//2, (a+c+d+f)//2]
    s = 0.0
    for z in range(max(lo), min(hi)+1):
        den = 1
        for u in lo: den *= fac(z-u)
        for u in hi: den *= fac(u-z)
        s += (-1)**z*fac(z+1)/den
    return pre*s

def ninej_terms(a, b, c, d, e, f, g, h, i):
    return [(x, sixj(a, d, g, h, i, x), sixj(b, e, h, d, x, f), sixj(c, f, i, x, a, b))
            for x in range(abs(b-f), b+f+1, 2)]
def ninej(*q): return sum((-1)**x*(x+1)*u*v*w for x, u, v, w in ninej_terms(*q))
def Tcoef(l1, l2, j1, j2, L, S, J, equiv=False):
    N = sqrt(2) if equiv and j1 != j2 else 1.0
    return N*sqrt((j1+1)*(j2+1)*(L+1)*(S+1))*ninej(l1, 1, j1, l2, 1, j2, L, S, J)

def ls_state(l1, l2, L, S, J, k=0):
    return np.einsum('acL,bdS,LS->abcd', C(l1, l2, L), C(1, 1, S), C(L, S, J)[:, :, k])
def jj_state(l1, l2, j1, j2, J, k=0):
    return np.einsum('abj,cdk,jk->abcd', C(l1, 1, j1), C(l2, 1, j2), C(j1, j2, J)[:, :, k])
def swap(p): return p.transpose(2, 3, 0, 1)

# 6j: recoupling definition against the Racah formula
for a, b, c, d, e, f in product(range(5), repeat=6):
    if tri(a, b, c) and tri(c, d, e) and tri(b, d, f) and tri(a, f, e):
        u = np.einsum('abx,xd->abd', C(a, b, c), C(c, d, e)[:, :, 0])
        v = np.einsum('bdy,ay->abd', C(b, d, f), C(a, f, e)[:, :, 0])
        assert abs((u*v).sum() - sgn(a+b+d+e)*sqrt((c+1)*(f+1))*sixj(a, b, c, d, e, f)) < 1e-11

def casimir(ts, which):
    z = 0; p = 0
    for n in which:
        mz = mp_ = np.eye(1)
        for k, t in enumerate(ts):
            a, b = jmats(t) if k == n else (np.eye(t+1), np.eye(t+1))
            mz, mp_ = np.kron(mz, a), np.kron(mp_, b)
        z, p = z+mz, p+mp_
    return z@z + (p@p.T + p.T@p)/2
def eig_ok(op, p, t): return np.allclose(op@p.ravel(), t/2*(t/2+1)*p.ravel(), atol=1e-10)

# main theorem, M independence, orthogonality, row swap
for l1, l2 in product((0, 2, 4), repeat=2):
    ts = (l1, 1, l2, 1)
    L2, S2, a2, b2, J2 = [casimir(ts, w) for w in ((0, 2), (1, 3), (0, 1), (2, 3), (0, 1, 2, 3))]
    for J in range(0, l1+l2+3, 2):
        jj = [(x, y) for x in range(abs(l1-1), l1+2, 2) for y in range(abs(l2-1), l2+2, 2) if tri(x, y, J)]
        ls = [(L, S) for L in range(abs(l1-l2), l1+l2+1, 2) for S in (0, 2) if tri(L, S, J)]
        assert len(jj) == len(ls)
        if not jj: continue
        T = np.array([[Tcoef(l1, l2, x, y, L, S, J) for L, S in ls] for x, y in jj])
        assert np.allclose(T@T.T, np.eye(len(jj)), atol=1e-11)
        for (r, (x, y)), (c, (L, S)) in product(enumerate(jj), enumerate(ls)):
            for k in range(J+1):
                u, v = jj_state(l1, l2, x, y, J, k), ls_state(l1, l2, L, S, J, k)
                assert abs((u*v).sum() - T[r, c]) < 1e-11
            assert eig_ok(a2, u, x) and eig_ok(b2, u, y) and eig_ok(J2, u, J)
            assert eig_ok(L2, v, L) and eig_ok(S2, v, S) and eig_ok(J2, v, J)
            n9 = ninej_3j(l1, 1, x, l2, 1, y, L, S, J)
            assert abs(n9 - ninej(l1, 1, x, l2, 1, y, L, S, J)) < 1e-12
            assert abs(ninej_3j(l2, 1, y, l1, 1, x, L, S, J) - sgn(l1+l2+2+x+y+L+S+J)*n9) < 1e-12

# sl reduction to a single 6j
for l in (2, 4, 6):
    for j, S, J in product((l-1, l+1), (0, 2), range(0, l+3, 2)):
        if tri(1, j, J) and tri(l, S, J):
            ov = (jj_state(0, l, 1, j, J)*ls_state(0, l, l, S, J)).sum()
            assert abs(ov - sgn(S+l+j+1)*sqrt((S+1)*(j+1))*sixj(1, 1, S, l, J, j)) < 1e-11

def antisym(p):
    q = p - swap(p); n = np.linalg.norm(q)
    return q/n if n > 1e-9 else None
# equivalent electrons
for l in (2, 4, 6):
    count = 0
    for J in range(0, 2*l+3, 2):
        jj, ls = [], []
        for x, y in ((l-1, l-1), (l-1, l+1), (l+1, l+1)):
            if tri(x, y, J):
                assert np.allclose(swap(jj_state(l, l, x, y, J)), sgn(x+y-J)*jj_state(l, l, y, x, J))
                q = antisym(jj_state(l, l, x, y, J))
                assert (q is None) == (x == y and J % 4 == 2)
                if q is not None: jj.append((x, y, q))
        for L, S in product(range(0, 2*l+1, 2), (0, 2)):
            if tri(L, S, J):
                v = ls_state(l, l, L, S, J)
                assert np.allclose(swap(v), -sgn(L+S)*v)
                if (L+S) % 4 == 0: ls.append((L, S, v))
        assert len(jj) == len(ls); count += len(ls)*(J+1)
        if ls:
            T = np.array([[Tcoef(l, l, x, y, L, S, J, True) for L, S, _ in ls] for x, y, _ in jj])
            assert np.allclose(T, [[(q*v).sum() for _, _, v in ls] for _, _, q in jj], atol=1e-11)
            assert np.allclose(T@T.T, np.eye(len(ls)), atol=1e-11)
    assert count == (2*l+2)*(2*l+1)//2

# Legendre expansion of 1/r12
r1, r2, cg_ = 0.7, 1.9, 0.35
assert abs(sum(r1**k/r2**(k+1)*eval_legendre(k, cg_) for k in range(40))
           - 1/sqrt(r1*r1+r2*r2-2*r1*r2*cg_)) < 1e-12

# two-electron Hamiltonian on (s,p1,p0,p-1) x spin, angular integrals by quadrature
xg, wg = np.polynomial.legendre.leggauss(6)
ct = np.repeat(xg, 8); ph = np.tile(2*pi*np.arange(8)/8, 6); wt = np.repeat(wg, 8)*2*pi/8
st = np.sqrt(1-ct**2)
Y = np.array([np.full(48, sqrt(1/(4*pi)), complex), -sqrt(3/(8*pi))*st*np.exp(1j*ph),
              sqrt(3/(4*pi))*ct+0j, sqrt(3/(8*pi))*st*np.exp(-1j*ph)])
cosg = np.outer(ct, ct) + np.outer(st, st)*np.cos(ph[:, None]-ph[None, :])
rho = np.einsum('ap,cp,p->acp', Y.conj(), Y, wt)
ang = [np.einsum('acp,pq,bdq->abcd', rho, eval_legendre(k, cosg), rho) for k in range(3)]
assert max(abs(x.imag).max() for x in ang) < 1e-12
lorb = [0, 1, 1, 1]
def coulomb(F0, G1, F2):
    V = np.zeros((4,)*4)
    for q in product(range(4), repeat=4):
        a, b, c, d = [lorb[i] for i in q]
        if a == b == c == d == 1: V[q] = F0*ang[0][q].real + F2*ang[2][q].real
        elif a != b and a == c and b == d: V[q] = F0*ang[0][q].real
        elif a != b and a == d and b == c: V[q] = G1*ang[1][q].real
    return np.einsum('abcd,su,tv->asbtcudv', V, np.eye(2), np.eye(2)).reshape(64, 64)
lz, lp = np.zeros((4, 4)), np.zeros((4, 4)); lz[1:, 1:], lp[1:, 1:] = jmats(2)
sz, sp_ = jmats(1)
two = lambda h: np.kron(h, np.eye(8)) + np.kron(np.eye(8), h)
LS_op = two(np.kron(lz, sz) + (np.kron(lp, sp_.T) + np.kron(lp.T, sp_))/2)
mu_z = two(np.kron(lz, np.eye(2)) + 2*np.kron(np.eye(4), sz))
mj = np.diag(np.kron(lz, np.eye(2)) + np.kron(np.eye(4), sz))
def dets(cfg, M=None):
    B = []
    for a in range(8):
        for b in range(a+1, 8):
            if lorb[a//2]+lorb[b//2] == (1 if cfg == 'sp' else 2) and (M is None or abs(mj[a]+mj[b]-M) < 1e-9):
                v = np.zeros(64); v[8*a+b] = 1/sqrt(2); v[8*b+a] = -1/sqrt(2); B.append(v)
    return np.array(B).T
def embed(cfg, p):
    q = np.zeros((4, 2, 4, 2))
    if cfg == 'sp': q[:1, :, 1:, :] = p
    else: q[1:, :, 1:, :] = p
    return antisym(q).ravel()
a_, b_ = sqrt(2/3), sqrt(1/3)
blocks = {('sp', 0): ([(1, 1)], [(2, 2)], [[-1]]),
          ('sp', 2): ([(1, 1), (1, 3)], [(2, 2), (2, 0)], [[a_, b_], [-b_, a_]]),
          ('sp', 4): ([(1, 3)], [(2, 2)], [[1]]),
          ('pp', 0): ([(1, 1), (3, 3)], [(2, 2), (0, 0)], [[a_, b_], [-b_, a_]]),
          ('pp', 2): ([(1, 3)], [(2, 2)], [[1]]),
          ('pp', 4): ([(1, 3), (3, 3)], [(2, 2), (4, 0)], [[b_, -a_], [a_, b_]])}
vec = {}
print("rows: jj state; columns: LS terms; entries dimensionless")
for (cfg, J), (jj, ls, closed) in blocks.items():
    l1 = 0 if cfg == 'sp' else 2
    U = np.array([embed(cfg, jj_state(l1, 2, x, y, J)) for x, y in jj])
    W = np.array([embed(cfg, ls_state(l1, 2, L, S, J)) for L, S in ls])
    T = np.array([[Tcoef(l1, 2, x, y, L, S, J, cfg == 'pp') for L, S in ls] for x, y in jj])
    assert np.allclose(U@W.T, T, atol=1e-12) and np.allclose(T, closed, atol=1e-12)
    eps = lambda l, j: (j/2*(j/2+1) - l/2*(l/2+1) - 0.75)/2
    D = np.diag([eps(l1, x)+eps(2, y) for x, y in jj])
    assert np.allclose(U@LS_op@U.T, D) and np.allclose(W@LS_op@W.T, T.T@D@T)
    El = {'sp': lambda L, S: 0.4 + (0.3/3 if S == 0 else -0.3/3),
          'pp': lambda L, S: 0.4 + {2: -5, 4: 1, 0: 10}[L]*0.7/25}[cfg]
    assert np.allclose(W@coulomb(0.4, 0.3, 0.7)@W.T, np.diag([El(L, S) for L, S in ls]), atol=1e-12)
    vec[cfg, J] = (U, W, T, T.T@D@T)
    names = ",".join(f"{S+1}{'SPD'[L//2]}{J//2}" for L, S in ls)
    for r, (x, y) in enumerate(jj):
        n9 = " ".join(f"{ninej(l1,1,x,2,1,y,L,S,J):+.6f}" for L, S in ls)
        print(f"{cfg} ({x}/2,{y}/2) [{names}] 9j {n9}  T", " ".join(f"{t:+.6f}" for t in T[r]))
for x, u, v, w in ninej_terms(2, 1, 1, 2, 1, 3, 2, 2, 4):
    print(f"pp (1/2,3/2) 3P2: x={x//2} 6j {u:+.6f} {v:+.6f} {w:+.6f} term {(-1)**x*(x+1)*u*v*w:+.6f}")
for key, off in ((('sp', 2), -1/sqrt(2)), (('pp', 0), -sqrt(2)), (('pp', 4), 1/sqrt(2))):
    W = vec[key][1]; m = W@LS_op@W.T
    assert abs(m[0, 1]-off) < 1e-12 and abs(m[1, 1]) < 1e-12
    print(f"H_so/zeta LS basis {key[0]} J={key[1]//2}: 11 {m[0,0]:+.6f} 12 {m[0,1]:+.6f} 22 {abs(m[1,1]):.6f}")

def levels(cfg, G, F, z):
    pm = lambda c, r: [c-sqrt(r), c+sqrt(r)]
    if cfg == 'sp': return {0: [-G-z], 2: pm(-z/4, (G+z/4)**2+z*z/2), 4: [-G+z/2]}
    return {0: pm((5*F-z)/2, (15*F+z)**2/4+2*z*z), 2: [-5*F-z/2], 4: pm(-2*F+z/4, (3*F-z/4)**2+z*z/2)}
def lower(cfg, J, G1, F2, z):   # determinant eigenstates of this J: E, LS and jj purity, g
    B = dets(cfg, J/2); U, W = vec[cfg, J][:2]
    E, X = np.linalg.eigh(B.T@(coulomb(0, G1, F2)+z*LS_op)@B); X = B@X
    keep = [k for k in range(len(E)) if ((W@X[:, k])**2).sum() > 0.5]
    assert len(keep) == 2
    g = [X[:, k]@mu_z@X[:, k]/(J/2) if J else 0.0 for k in keep]
    return E[keep[0]], (W[0]@X[:, keep[0]])**2, (U[0]@X[:, keep[0]])**2, g

G1, F2 = 0.06, 0.25; G, F = G1/3, F2/25
eV = constants.physical_constants['Rydberg constant times hc in eV'][0]
print(f"model: G^1={G1} Ry, G={G:.4f} Ry, F^2={F2} Ry, F={F:.4f} Ry, energies from F^0; 1 Ry={eV:.4f} eV")
U, _, T, _ = vec['sp', 2]
gjj = np.diag(U@mu_z@U.T)
assert np.allclose(gjj, T**2@[1.5, 1.0]) and np.allclose(gjj, [4/3, 7/6])
print(f"sp J=1 jj g factors {gjj[0]:.5f} {gjj[1]:.5f}, sum {gjj.sum():.5f}")
for z in (0.002, 0.02, 0.2):
    print(f"zeta = {z} Ry")
    for cfg in ('sp', 'pp'):
        B = dets(cfg); lv = levels(cfg, G, F, z)
        E = np.linalg.eigvalsh(B.T@(coulomb(0.5, G1, F2)+z*LS_op)@B) - 0.5
        assert np.allclose(E, sorted(e for J in lv for e in lv[J] for _ in range(J+1)), atol=1e-12)
        print(f" {cfg} E/Ry", "; ".join(f"J={J//2}: "+" ".join(f"{e:+.6f}" for e in lv[J]) for J in lv))
        if z == 0.02:
            e0 = lv[0][0]
            print(f" {cfg} eV above lowest", "; ".join(f"J={J//2}: "+" ".join(f"{(e-e0)*eV:.4f}" for e in lv[J]) for J in lv))
    for cfg, J, gs in (('sp', 2, None), ('pp', 0, None), ('pp', 4, None)):
        e, wl, wj, g = lower(cfg, J, G1, F2, z)
        ec = np.diag([-G, G] if cfg == 'sp' else [-5*F, 10*F if J == 0 else F])
        c = np.linalg.eigh(ec + z*vec[cfg, J][3])[1][:, 0]
        assert abs(c[0]**2-wl) < 1e-10 and abs((vec[cfg, J][2]@c)[0]**2-wj) < 1e-10
        s = f" {cfg} J={J//2} lower: weight 3P {wl:.5f}, singlet {1-wl:.5f}, lower jj {wj:.5f}"
        if J:
            assert abs(g[0]-(1.5*wl+1-wl)) < 1e-10 and abs(sum(g)-2.5) < 1e-10
            s += f", g {g[0]:.5f} (upper {g[1]:.5f})"
        print(s)
    lv = levels('sp', G, F, z)
    print(f" sp interval ratio (E2-E1)/(E1-E0) = {(lv[4][0]-lv[2][0])/(lv[2][0]-lv[0][0]):.4f}")

# small-zeta series; the next term is a relative 0.25% of the cubic one at zeta/G=0.01
z = 0.01*G
assert abs((lower('sp', 2, G1, F2, z)[0]+G+z/2+z*z/(4*G))/(z**3/(16*G*G)) - 1) < 0.01
# limits and the point of equal purity
for cfg, J, zc in (('sp', 2, 4*G/3), ('pp', 0, 5*F), ('pp', 4, 4*F)):
    assert lower(cfg, J, G1, F2, 1e-3*zc)[1] > 1-1e-5 and lower(cfg, J, G1, F2, 1e3*zc)[2] > 1-1e-5
    _, wl, wj, _ = lower(cfg, J, G1, F2, zc)
    assert abs(wl-wj) < 1e-10 and abs(wl-(1+abs(vec[cfg, J][2][0, 0]))/2) < 1e-10
    print(f"equal purity {cfg} J={J//2}: zeta = {zc:.5f} Ry, purity {wl:.5f}")

# unscreened hydrogenic 2p: zeta = alpha^2 Z <r^-3> Ry, F^2 by quadrature
al = constants.fine_structure
def hyd(Z):
    P2 = lambda r: Z**5*r**4*np.exp(-Z*r)/24
    zt = al**2*Z*integrate.quad(lambda r: P2(r)/r**3, 0, 80/Z)[0]
    inner = lambda r: integrate.quad(lambda s: P2(s)*s*s, 0, r)[0]
    return zt, 4*integrate.quad(lambda r: P2(r)*inner(r)/r**3, 0, 80/Z)[0]
for Z in (5, 20):
    zt, f2 = hyd(Z)
    assert abs(zt/(al**2*Z**4/24)-1) < 1e-6 and abs(f2/(45*Z/256)-1) < 1e-6
dirac = lambda Z, k: 2/al**2/sqrt(1+(Z*al/(2-k+sqrt(k*k-(Z*al)**2)))**2)
zt, f2 = hyd(5)
# tolerance: the Pauli splitting differs from Dirac at relative order (Z alpha)^2
assert abs((dirac(5, 2)-dirac(5, 1))/(1.5*zt)-1) < (5*al)**2
print(f"hydrogenic 2p: zeta/Z^4 = {zt/625:.4e} Ry, F^2/Z = {f2/5:.6f} Ry, alpha = {al:.7f}")
print(f"Z=5: 1.5 zeta = {1.5*zt:.6f} Ry, Dirac 2p splitting = {dirac(5,2)-dirac(5,1):.6f} Ry")
print(f"hydrogenic Z with zeta = 5F = F^2/5: {((f2/5)/5/(zt/625))**(1/3):.2f}")
print("every check passed")
```

Output:

```
rows: jj state; columns: LS terms; entries dimensionless
sp (1/2,1/2) [3P0] 9j -0.166667  T -1.000000
sp (1/2,1/2) [3P1,1P1] 9j +0.136083 +0.166667  T +0.816497 +0.577350
sp (1/2,3/2) [3P1,1P1] 9j -0.068041 +0.166667  T -0.577350 +0.816497
sp (1/2,3/2) [3P2] 9j +0.117851  T +1.000000
pp (1/2,1/2) [3P0,1S0] 9j +0.136083 +0.288675  T +0.816497 +0.577350
pp (3/2,3/2) [3P0,1S0] 9j -0.048113 +0.204124  T -0.577350 +0.816497
pp (1/2,3/2) [3P1] 9j +0.083333  T +1.000000
pp (1/2,3/2) [3P2,1D2] 9j +0.048113 -0.091287  T +0.577350 -0.816497
pp (3/2,3/2) [3P2,1D2] 9j +0.068041 +0.064550  T +0.816497 +0.577350
pp (1/2,3/2) 3P2: x=1 6j +0.166667 -0.166667 +0.288675 term -0.024056
pp (1/2,3/2) 3P2: x=2 6j -0.223607 +0.288675 -0.223607 term +0.072169
H_so/zeta LS basis sp J=1: 11 -0.500000 12 -0.707107 22 0.000000
H_so/zeta LS basis pp J=0: 11 -1.000000 12 -1.414214 22 0.000000
H_so/zeta LS basis pp J=2: 11 +0.500000 12 +0.707107 22 0.000000
model: G^1=0.06 Ry, G=0.0200 Ry, F^2=0.25 Ry, F=0.0100 Ry, energies from F^0; 1 Ry=13.6057 eV
sp J=1 jj g factors 1.33333 1.16667, sum 2.50000
zeta = 0.002 Ry
 sp E/Ry J=0: -0.022000; J=1: -0.021049 +0.020049; J=2: -0.019000
 pp E/Ry J=0: -0.052053 +0.100053; J=1: -0.051000; J=2: -0.049034 +0.010034
 sp J=1 lower: weight 3P 0.99881, singlet 0.00119, lower jj 0.69871, g 1.49941 (upper 1.00059)
 pp J=0 lower: weight 3P 0.99965, singlet 0.00035, lower jj 0.68408
 pp J=2 lower: weight 3P 0.99943, singlet 0.00057, lower jj 0.35610, g 1.49971 (upper 1.00029)
 sp interval ratio (E2-E1)/(E1-E0) = 2.1537
zeta = 0.02 Ry
 sp E/Ry J=0: -0.040000; J=1: -0.033723 +0.023723; J=2: -0.010000
 sp eV above lowest J=0: 0.0000; J=1: 0.0854 0.8670; J=2: 0.4082
 pp E/Ry J=0: -0.074582 +0.104582; J=1: -0.060000; J=2: -0.043723 +0.013723
 pp eV above lowest J=0: 0.0000 2.4377; J=1: 0.1984; J=2: 0.4199 1.2015
 sp J=1 lower: weight 3P 0.93519, singlet 0.06481, lower jj 0.87717, g 1.46760 (upper 1.03240)
 pp J=0 lower: weight 3P 0.97442, singlet 0.02558, lower jj 0.80698
 pp J=2 lower: weight 3P 0.93519, singlet 0.06481, lower jj 0.58704, g 1.46760 (upper 1.03240)
 sp interval ratio (E2-E1)/(E1-E0) = 3.7792
zeta = 0.2 Ry
 sp E/Ry J=0: -0.220000; J=1: -0.207797 +0.107797; J=2: +0.080000
 pp E/Ry J=0: -0.407603 +0.257603; J=1: -0.150000; J=2: -0.112829 +0.172829
 sp J=1 lower: weight 3P 0.72180, singlet 0.27820, lower jj 0.99642, g 1.36090 (upper 1.13910)
 pp J=0 lower: weight 3P 0.76308, singlet 0.23692, lower jj 0.98857
 pp J=2 lower: weight 3P 0.42999, singlet 0.57001, lower jj 0.99010, g 1.21499 (upper 1.28501)
 sp interval ratio (E2-E1)/(E1-E0) = 23.5848
equal purity sp J=1: zeta = 0.02667 Ry, purity 0.90825
equal purity pp J=0: zeta = 0.05000 Ry, purity 0.90825
equal purity pp J=2: zeta = 0.04000 Ry, purity 0.78868
hydrogenic 2p: zeta/Z^4 = 2.2188e-06 Ry, F^2/Z = 0.175781 Ry, alpha = 0.0072974
Z=5: 1.5 zeta = 0.002080 Ry, Dirac 2p splitting = 0.002082 Ry
hydrogenic Z with zeta = 5F = F^2/5: 25.12
every check passed
```
